**Cancellation of the zero-momentum exchange element in periodic CIS**

The program solves Hartree-Fock and singlet CIS for a model cubic crystal with different values h of the undefined q = 0, G = 0 exchange element: h = 0 (omission) and h = ξ, the Madelung constant of the supercell. It asserts that occupied levels shift by −ξ, that virtual levels and occupied orbitals stay the same, and that the complete CIS spectrum is unchanged, each within 10⁻⁶ (energies in hartree). The Madelung constant from Ewald summation is compared with the limit of an integral minus a punctured sum, and the use of cubic symmetry with a run that does without it. Further assertions cover the uniform error ξ when the correction enters Hartree-Fock alone, the small but nonzero effect of truncating the Coulomb interaction in the Hartree-Fock exchange and the CIS direct term only, and the drift of the gaps with the mesh. In the output, the largest change in any CIS energy between the two treatments is about 10⁻⁹ hartree. On the 7×7×7 mesh the optical gap is 0.7527 hartree for both, while the zone-corner gap and the binding energy each differ by 0.0676 hartree.

## Numerical check

```python
"""
Result under test: in periodic Hartree-Fock (HF) followed by CIS, the undefined
q = 0, G = 0 exchange element may be given any value h. Occupied levels move by
-h, virtual levels stay, and the CIS direct term moves by -h on its diagonal,
so CIS energies do not depend on h, while gap and binding both move by +h.
Symbols: A lattice constant, B = 2 pi / A, N points per mesh direction,
xi Madelung constant of the N*N*N supercell. Hartree atomic units.
Schemes: "omit" (h = 0), "madelung" (h = xi), "truncate" (Coulomb interaction
in HF exchange and the CIS direct term cut off at a sphere with the supercell
volume, which changes every q; the Hartree and CIS ring terms are not cut off).
Model: electrons in a cubic cosine potential, two per cell, with a neutralizing
background. Crystal momenta are counted from the zone corner, in units of B.
The potential is even, so all plane-wave coefficients can be chosen real.
"""
from functools import lru_cache
from itertools import product
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigvalsh
from scipy.special import erfc

A = 6.0
V0 = 0.8
B = 2 * np.pi / A
N_VIRTUAL = 3
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# Plane waves around the zone corner and all differences between them
waves = np.array([p for p in product((-1.5, -0.5, 0.5, 1.5), repeat=3)
                  if np.dot(p, p) < 3.0])
n_waves = len(waves)
position = {tuple(p): i for i, p in enumerate(waves)}
transfers = np.array(sorted({tuple(p - r) for p in waves for r in waves}))
transfer_index = {tuple(t): i for i, t in enumerate(transfers)}
difference = np.array([[transfer_index[tuple(p - r)] for r in waves]
                       for p in waves])
source = np.array([[position.get(tuple(p - t), n_waves) for p in waves]
                   for t in transfers])
external = np.where(np.isclose((transfers**2).sum(1), 1.0), -V0 / 2, 0.0)


def nonzero_lengths(n_max):
    n = np.array(list(product(range(-n_max, n_max + 1), repeat=3)))
    length = np.sqrt((n**2).sum(1))
    return length[length > 0]


@lru_cache(maxsize=None)
def madelung(L):
    """Ewald sum: periodic zero-average potential is 1/r - xi near r = 0."""
    eta = np.sqrt(np.pi) / L
    n = nonzero_lengths(5)
    R, Q = L * n, 2 * np.pi * n / L
    potential = (np.sum(erfc(eta * R) / R)
                 + np.sum(4 * np.pi / (L**3 * Q**2) * np.exp(-Q**2 / (4 * eta**2)))
                 - np.pi / (eta**2 * L**3) - 2 * eta / np.sqrt(np.pi))
    return -potential


def integral_minus_sum(L, alpha):
    """Gaussian-damped Coulomb integral minus the sum without its zero point."""
    Q = 2 * np.pi * nonzero_lengths(14) / L
    punctured = np.sum(4 * np.pi * np.exp(-alpha * Q**2) / Q**2) / L**3
    return 1 / np.sqrt(np.pi * alpha) - punctured


def coulomb(q, volume, scheme):
    """Interaction divided by supercell volume; q in units of B."""
    q2 = B**2 * (q**2).sum(-1)
    zero = q2 < 1e-12
    v = 4 * np.pi / np.where(zero, 1.0, q2) / volume
    head = 0.0
    if scheme == "madelung":
        head = madelung(round(volume ** (1 / 3), 10))
    if scheme == "truncate":
        radius = (3 * volume / (4 * np.pi)) ** (1 / 3)
        v = v * (1 - np.cos(radius * np.sqrt(q2)))
        head = 2 * np.pi * radius**2 / volume
    return np.where(zero, head, v)


def make_mesh(N, symmetry=True):
    """Mesh, symmetry-distinct points, and the maps from the latter to all."""
    half = N // 2
    mesh = np.array(list(product(range(-half, half + 1), repeat=3)))
    if not symmetry:
        same = np.tile(np.arange(n_waves), (len(mesh), 1))
        return mesh, mesh, np.arange(len(mesh)), same
    wedge = np.array([n for n in mesh if 0 <= n[0] <= n[1] <= n[2]])
    wedge_index = {tuple(n): i for i, n in enumerate(wedge)}
    home, rotation = [], []
    for n in mesh:
        order = np.argsort(np.abs(n), kind="stable")
        sign = np.where(n < 0, -1, 1)
        home.append(wedge_index[tuple((n * sign)[order])])
        rotation.append([position[tuple(p)] for p in (waves * sign)[:, order]])
    return mesh, wedge, np.array(home), np.array(rotation)


def shift(coefficients):
    """Array [k, transfer, wave] of coefficients at wave minus transfer."""
    padded = np.hstack([coefficients, np.zeros((len(coefficients), 1))])
    return padded[:, source]


def hartree_fock(N, scheme, start=None, symmetry=True):
    mesh, wedge, home, rotation = make_mesh(N, symmetry)
    volume = (N * A) ** 3
    kinetic = 0.5 * B**2 * ((wedge[:, None] / N + waves) ** 2).sum(2)
    root_v = [np.sqrt(coulomb((k - mesh)[:, None] / N + transfers,
                              volume, scheme))[:, :, None] for k in wedge]
    hartree_kernel = coulomb(transfers, volume, "omit")
    occupied, old = start, None
    for _ in range(80):
        local = external.copy()
        if occupied is not None:
            shifted = shift(occupied)
            density = 2 * (shifted @ occupied[:, :, None]).sum(0)[:, 0]
            local = local + density * hartree_kernel
        fock = np.array([np.diag(t) + local[difference] for t in kinetic])
        if occupied is not None:
            for i, root in enumerate(root_v):
                x = (root * shifted).reshape(-1, n_waves)
                fock[i] -= x.T @ x
        energies, orbitals = np.linalg.eigh(fock)
        full = orbitals[home[:, None], rotation]
        occupied = np.ascontiguousarray(full[:, :, 0])
        if old is not None and np.max(np.abs(energies - old)) < 1e-8:
            break
        old = energies
    else:
        raise AssertionError("HF iteration did not converge")
    return {"N": N, "mesh": mesh, "wedge": wedge, "levels": energies,
            "all_levels": energies[home], "occupied": occupied,
            "virtual": np.ascontiguousarray(full[:, :, 1:1 + N_VIRTUAL])}


def cis_spectrum(hf, scheme):
    """All singlet CIS energies at zero total momentum."""
    N, mesh, occ, vir = hf["N"], hf["mesh"], hf["occupied"], hf["virtual"]
    n_k, volume = len(mesh), (N * A) ** 3
    shifted = shift(occ)
    matrix = np.zeros((n_k, N_VIRTUAL, n_k, N_VIRTUAL))
    for k in range(n_k):        # the lower triangle is sufficient
        v = coulomb((mesh[k] - mesh[:k + 1])[:, None] / N + transfers,
                    volume, scheme)
        weight = v * (shifted[:k + 1] @ occ[k])
        direct = vir[k].T @ (weight[:, difference] @ vir[:k + 1])
        matrix[k, :, :k + 1, :] = -direct.transpose(1, 0, 2)
    size = n_k * N_VIRTUAL
    matrix = matrix.reshape(size, size)
    transition = (shifted @ vir).transpose(0, 2, 1).reshape(size, -1)
    ring = (transition * coulomb(transfers, volume, "omit")) @ transition.T
    levels = hf["all_levels"]
    pair_energy = (levels[:, 1:1 + N_VIRTUAL] - levels[:, :1]).ravel()
    return eigvalsh(matrix + 2 * ring + np.diag(pair_energy), lower=True)


def corner_gap(hf):
    return hf["levels"][0, 1] - hf["levels"][0, 0]


# Madelung constant: Ewald sum against the defining limit, extrapolated in alpha
xi_unit = madelung(1.0)
xi_limit = 2 * integral_minus_sum(1.0, 0.005) - integral_minus_sum(1.0, 0.01)
assert abs(xi_unit - xi_limit) < 1e-8

# Cubic symmetry only saves work: compare with a run that does not use it
plain = hartree_fock(3, "omit", symmetry=False)
reduced = hartree_fock(3, "omit")
assert np.max(np.abs(plain["all_levels"] - reduced["all_levels"])) < 1e-6

gap, optical, xi, mixed, levels, smallest = {}, {}, {}, {}, {}, {}
level_error, spectrum_error, orbital_error = 0.0, 0.0, 0.0
for N in (3, 5, 7):
    xi[N] = madelung(N * A)
    omit = hartree_fock(N, "omit")
    start = omit["occupied"] if N == 7 else None
    corrected = hartree_fock(N, "madelung", start)
    change = corrected["levels"] - omit["levels"]
    change[:, 0] += xi[N]
    level_error = max(level_error, np.max(np.abs(change)))
    overlap = np.abs((omit["occupied"] * corrected["occupied"]).sum(1))
    orbital_error = max(orbital_error, np.max(np.abs(1 - overlap)))
    spectra = {}
    for scheme, hf in (("omit", omit), ("madelung", corrected)):
        spectra[scheme] = cis_spectrum(hf, scheme)
        gap[N, scheme] = corner_gap(hf)
        optical[N, scheme] = spectra[scheme][0]
        levels[N, scheme] = hf["levels"][0, :2]
        smallest[N, scheme] = np.min(hf["levels"][:, 1] - hf["levels"][:, 0])
    spectrum_error = max(spectrum_error, np.max(np.abs(
        spectra["omit"] - spectra["madelung"])))
    if N < 7:
        wrong = cis_spectrum(corrected, "omit")
        assert np.max(np.abs(wrong - spectra["madelung"] - xi[N])) < 1e-6
        mixed[N] = wrong[0]
        cut = hartree_fock(N, "truncate")
        gap[N, "truncate"] = corner_gap(cut)
        optical[N, "truncate"] = cis_spectrum(cut, "truncate")[0]

assert level_error < 1e-6
assert orbital_error < 1e-6
assert spectrum_error < 1e-6

# Drift with the mesh: strong for the gap with omission, weak for the other two
drift_omit = gap[7, "omit"] - gap[5, "omit"]
drift_madelung = gap[7, "madelung"] - gap[5, "madelung"]
drift_optical = optical[7, "omit"] - optical[5, "omit"]
assert abs(drift_madelung) < 0.2 * abs(drift_omit)
assert abs(drift_optical) < 0.2 * abs(drift_omit)
extrapolated = (7 * gap[7, "omit"] - 5 * gap[5, "omit"]) / 2
assert abs(extrapolated - gap[7, "madelung"]) < 0.005

# A truncated interaction changes all q: near agreement, but no exact identity
cut_optical = {N: optical[N, "truncate"] - optical[N, "madelung"] for N in (3, 5)}
cut_gap = gap[5, "truncate"] - gap[5, "omit"]
assert abs(cut_optical[5]) < 0.1 * abs(cut_gap)
assert abs(cut_optical[3]) > 1e-6

print(f"lattice constant = {A:.1f} bohr, V0 = {V0:.1f} hartree")
print(f"plane waves per k = {n_waves}, virtual bands in CIS = {N_VIRTUAL}")
print(f"xi times L: Ewald {xi_unit:.6f}, integral minus sum {xi_limit:.6f}")
print("energies in hartree; gap is the direct gap at the zone corner")
for N in (3, 5, 7):
    print(f"mesh {N}x{N}x{N}: xi = {xi[N]:.5f}")
    for scheme in ("omit", "madelung"):
        g, o = gap[N, scheme], optical[N, scheme]
        print(f"  {scheme:9s} gap {g:.5f} optical {o:.5f} binding {g - o:.5f}")
for scheme in ("omit", "madelung"):
    low, high = levels[3, scheme]
    print(f"3x3x3 corner levels, {scheme}: occ {low:.5f}, virt {high:.5f} hartree")
for scheme in ("omit", "madelung"):
    print(f"7x7x7 smallest direct gap, {scheme}: {smallest[7, scheme]:.5f} hartree")
print(f"largest deviation from predicted level shifts = {level_error:.1e} hartree")
print(f"largest loss of occupied-orbital overlap = {orbital_error:.1e}")
print(f"largest change in any CIS energy = {spectrum_error:.1e} hartree")
for N in (3, 5):
    print(f"N={N} Madelung in HF only: optical = {mixed[N]:.5f} hartree")
    print(f"N={N} truncated: gap {gap[N, 'truncate']:.5f}, "
          f"optical {optical[N, 'truncate']:.5f} hartree")
    print(f"N={N} optical, truncated minus Madelung = {cut_optical[N]:.2e} hartree")
print(f"gap change N=5 to 7, omit = {drift_omit:.5f} hartree")
print(f"gap change N=5 to 7, madelung = {drift_madelung:.5f} hartree")
print(f"optical change N=5 to 7 = {drift_optical:.5f} hartree")
print(f"omit gap extrapolated in 1/N from N=5,7 = {extrapolated:.5f} hartree")
print(f"N=7 optical gap = {optical[7, 'madelung'] * HARTREE_EV:.3f} eV")
for scheme in ("omit", "madelung"):
    g, o = gap[7, scheme], optical[7, scheme]
    print(f"N=7 {scheme}: gap {g * HARTREE_EV:.3f} eV, "
          f"binding {(g - o) * HARTREE_EV:.3f} eV")
print("OK")
```

It prints:

```
lattice constant = 6.0 bohr, V0 = 0.8 hartree
plane waves per k = 32, virtual bands in CIS = 3
xi times L: Ewald 2.837297, integral minus sum 2.837297
energies in hartree; gap is the direct gap at the zone corner
mesh 3x3x3: xi = 0.15763
  omit      gap 0.87897 optical 0.74748 binding 0.13149
  madelung  gap 1.03659 optical 0.74748 binding 0.28911
mesh 5x5x5: xi = 0.09458
  omit      gap 0.93916 optical 0.75217 binding 0.18699
  madelung  gap 1.03373 optical 0.75217 binding 0.28156
mesh 7x7x7: xi = 0.06755
  omit      gap 0.96560 optical 0.75270 binding 0.21290
  madelung  gap 1.03315 optical 0.75270 binding 0.28045
3x3x3 corner levels, omit: occ -1.12636, virt -0.24739 hartree
3x3x3 corner levels, madelung: occ -1.28398, virt -0.24739 hartree
7x7x7 smallest direct gap, omit: 0.96277 hartree
7x7x7 smallest direct gap, madelung: 1.03033 hartree
largest deviation from predicted level shifts = 1.5e-09 hartree
largest loss of occupied-orbital overlap = 1.1e-15
largest change in any CIS energy = 9.3e-10 hartree
N=3 Madelung in HF only: optical = 0.90511 hartree
N=3 truncated: gap 1.03033, optical 0.74451 hartree
N=3 optical, truncated minus Madelung = -2.97e-03 hartree
N=5 Madelung in HF only: optical = 0.84675 hartree
N=5 truncated: gap 1.03556, optical 0.75265 hartree
N=5 optical, truncated minus Madelung = 4.84e-04 hartree
gap change N=5 to 7, omit = 0.02644 hartree
gap change N=5 to 7, madelung = -0.00058 hartree
optical change N=5 to 7 = 0.00053 hartree
omit gap extrapolated in 1/N from N=5,7 = 1.03170 hartree
N=7 optical gap = 20.482 eV
N=7 omit: gap 26.275 eV, binding 5.793 eV
N=7 madelung: gap 28.114 eV, binding 7.632 eV
OK
```
